# Minority-carrier supply and the conductance peak in strong inversion

**Q.** I have a capacitor on phosphorus-doped silicon with 10 nm of SiO2, held at 423 K and biased 3 V beyond flat band, in strong inversion. The measured conductance divided by angular frequency, $G_m/\omega$, has a peak of 0.15 μF/cm² near 440 Hz. A loss peak means that something charges and discharges with a delay. At an oxide interface that something is interface states, so a peak this large means a bad interface.

**A.** Your first step is right: a peak needs stored charge that lags the signal. The second step assumes that traps are the only such charge. In strong inversion there is also the inversion layer. Its holes must come from somewhere, and in n-type silicon they come slowly.

**Q.** But holes moving in and out of a layer are ordinary transport. Why should they look like a trap?

**A.** Because the measurement sees only a circuit. Take all capacitances and conductances per area, and time dependence $e^{j\omega t}$. The admittance is $Y=G_m+j\omega C_m$, so the complex capacitance is

$$C_m^*=\frac{Y}{j\omega}=C_m-j\frac{G_m}{\omega}.$$

The silicon contains the depletion capacitance $C_d$ in parallel with one more branch, whatever it may be. Write that branch as a complex capacitance $a-jb$. The oxide $C_{ox}$ is in series, so with $C\equiv C_{ox}+C_d$

$$C_m^*=\frac{C_{ox}(C_d+a-jb)}{C+a-jb}=C_{ox}-\frac{C_{ox}^2}{C+a-jb}.$$

Multiply the last fraction above and below by $C+a+jb$ and take minus the imaginary part:

$$\frac{G_m}{\omega}=\frac{C_{ox}^2\,b}{(C+a)^2+b^2}.\qquad(1)$$

Now suppose there are no traps, and that the inversion layer is joined to the bulk by a supply conductance $G_s$. Let the layer store charge so easily that its own capacitance is no obstacle. The branch admittance is then $G_s$, and its complex capacitance is $G_s/(j\omega)=-jG_s/\omega$. Hence $a=0$, $b=G_s/\omega$, and

$$\frac{G_m}{\omega}=\frac{\omega G_sC_{ox}^2}{G_s^2+\omega^2C^2}.$$

**Q.** That does have a maximum. How high is it?

**A.** In terms of $b$ the curve is $C_{ox}^2/(b+C^2/b)$, and

$$b+\frac{C^2}{b}=\left(\sqrt b-\frac{C}{\sqrt b}\right)^2+2C\ \ge\ 2C,$$

with equality at $b=C$. The peak is therefore at $\omega=G_s/C$, with height

$$\left(\frac{G_m}{\omega}\right)_{max}=\frac{C_{ox}^2}{2(C_{ox}+C_d)}.\qquad(2)$$

The supply conductance sets the frequency and drops out of the height. For your capacitor $C_{ox}=0.3453$ and $C_d=0.0392$ μF/cm², so the height is $0.3453^2/(2\times0.3845)=0.155$ μF/cm².

**Q.** That is close to my peak, but you made the inversion layer infinitely easy to charge.

**A.** Put its capacitance $C_i$ in series with $G_s$. The branch admittance is $1/(1/G_s+1/j\omega C_i)$, and division by $j\omega$ gives $C_i/(1+j\omega\theta)$ with $\theta=C_i/G_s$. Then

$$C_m^*=C_{ox}-\frac{C_{ox}^2(1+j\omega\theta)}{(C+C_i)(1+j\omega\tau_1)},\qquad \tau_1=\frac{\theta C}{C+C_i}.$$

Separate the fraction by

$$\frac{1+j\omega\theta}{1+j\omega\tau_1}=\frac{\theta}{\tau_1}+\frac{1-\theta/\tau_1}{1+j\omega\tau_1},\qquad \frac{\theta}{\tau_1}=1+\frac{C_i}{C}.$$

The first term is real and gives no loss. The second leaves

$$C_m^*=C_{ox}-\frac{C_{ox}^2}{C}+\frac{C_{ox}^2}{C}\,\frac{C_i}{C+C_i}\,\frac{1}{1+j\omega\tau_1}.$$

Minus the imaginary part of the last factor is $\omega\tau_1/(1+\omega^2\tau_1^2)$, which is at most $1/2$, reached at $\omega\tau_1=1$. So

$$\left(\frac{G_m}{\omega}\right)_{max}=\frac{C_{ox}^2}{2C}\,\frac{C_i}{C+C_i},\qquad \omega_{peak}=G_s\left(\frac1C+\frac1{C_i}\right).\qquad(3)$$

Here $C_i=10.28$ μF/cm². The extra factor is $10.28/10.66=0.964$, and the height becomes 0.1495 μF/cm². Equation (2) is the limit $C_i\gg C$.

**Q.** You are feeding in $C_d$ and $C_i$ as if they were known. Where do they come from?

**A.** From electrostatics. I use atomic units with $e=1$, permittivity $\varepsilon=\kappa/4\pi$ and temperature $T$ as an energy; for laboratory units a charge density gains a factor $e$ and $T$ becomes $kT/e$. Let $\psi(x)$ be the band bending, zero in the bulk and positive towards the surface at $x=0$. With Boltzmann statistics the holes are $p=p_0e^{\psi/T}$, the electrons $n=Ne^{-\psi/T}$, and the charge density is $\rho=N+p-n$, with $N$ the donor density. Poisson's equation is $\psi''=\rho/\varepsilon$. Multiply by $\psi'$ and integrate from the bulk, with field magnitude $E=-\psi'$:

$$E_s^2=\frac2\varepsilon\int_0^{\psi_s}\rho\,d\psi .$$

The silicon charge is $Q=\varepsilon E_s$. Differentiation gives $E_s\,dE_s=\rho_s\,d\psi_s/\varepsilon$, so the low-frequency silicon capacitance is

$$C_s=\frac{dQ}{d\psi_s}=\frac{\rho_s}{E_s},\qquad C_i=C_s-C_d .$$

In strong inversion the holes dominate the integral, so $E_s^2\approx2Tp_s/\varepsilon$ and $C_s\approx Q/2T$. With $Q=0.756$ μC/cm² and $kT/e=0.03645$ V this estimate is 10.4 μF/cm², against 10.3 from the full expression.

**Q.** And $C_d$ is $\varepsilon$ over the depletion width?

**A.** That would be so if the holes were nailed in place. Define the width by $NW=\int(N-n)\,dx$. A signal charge then shifts the electron edge rigidly. The centre of the added charge is

$$\frac{\int x\,n'\,dx}{\int n'\,dx}=\frac1N\int(N-n)\,dx=W,$$

by partial integration, since $n\approx0$ at the surface. The voltage per charge is $W/\varepsilon$.

Above the peak frequency, however, only the total hole charge is fixed. The holes can still rearrange inside their layer. Let their quasi-Fermi level lag by $\varphi$, so that $p=p_0e^{(\psi-\varphi)/T}$. For $\psi\gg T$ the field integral becomes

$$E^2=\frac2\varepsilon\left[Tp+N(\psi-T)\right].$$

Let the hole layer end at the bending $\psi_*$ where the two terms are equal:

$$Tp_0e^{(\psi_*-\varphi)/T}=N(\psi_*-T).$$

The logarithmic derivative is $(d\psi_*-d\varphi)/T=d\psi_*/(\psi_*-T)$, or

$$d\varphi=d\psi_*\left(1-\frac{T}{\psi_*-T}\right).$$

Below the layer the field is $E_d=NW/\varepsilon$, and to leading order $E_d^2=2N(\psi_*-T)/\varepsilon$. Together these give $\psi_*-T=NW^2/2\varepsilon=E_dW/2$, and hence $d\psi_*=(W/\varepsilon)\,N\,dW$. At fixed hole charge $N\,dW=dQ$. At the surface the holes dominate, and differentiating $Q^2=\varepsilon^2E_s^2$ gives $Q\,dQ\approx\varepsilon p_s(d\psi_s-d\varphi)$. The surface bending therefore follows $\varphi$ apart from a term $dQ\,E_s/p_s\approx dQ/C_s$, which is below one percent of the total here. So

$$\frac1{C_d}=\frac{d\psi_s}{dQ}\approx\frac W\varepsilon\left(1-\frac{2T}{E_dW}\right)=\frac{W-2T/E_d}{\varepsilon}.$$

The holes screen a length $2T/E_d=16.8$ nm out of $W=281.3$ nm. This raises $C_d$ from 0.0368 to 0.0392 μF/cm². The series capacitance with the oxide is then $0.3453\times0.0392/0.3845=0.0352$ μF/cm². A numerical solution at 1 MHz gives the same value; with the holes frozen it gives 0.0333, as $\varepsilon/W$ predicts.

**Q.** The height is settled, then. But can ordinary silicon supply holes fast enough to put the peak at 440 Hz? I would have expected less than one hertz.

**A.** That depends on temperature and lifetime. There are two sources. Take equal electron and hole lifetimes $\tau$, generation centres at midgap, and $\omega\tau\ll1$. The centres are also taken to store no charge and to respond faster than the signal, which needs $\omega\ll c(n+p+2n_i)$ for their capture coefficient $c$; near 440 Hz at 423 K this holds for capture cross sections down to about $10^{-16}$ cm².

The first source is diffusion from the neutral bulk. A lag $\varphi$ means a hole deficit $p_0\varphi/T$, refilled at the rate $p_0\varphi/(T\tau)$ per volume. The hole flow towards the surface is $J=-\mu p_0\varphi'$, with $\mu$ the hole mobility. Conservation requires $-J'=p_0\varphi/(T\tau)$, so

$$\varphi''=\frac{\varphi}{L^2},\qquad L^2=\mu T\tau .$$

With $\varphi=0$ at a back contact a distance $l$ away, $\varphi\propto\sinh[(l-x)/L]$, where $x$ now starts at the depletion edge. The flow there per unit lag is

$$G_{diff}=\frac{\mu p_0}{L}\coth\frac lL .$$

The second source is generation inside the depletion layer. The lag makes $np=n_i^2e^{-\varphi/T}\approx n_i^2(1-\varphi/T)$, and the Shockley–Read–Hall generation rate is

$$g=\frac{n_i^2\,\varphi/T}{\tau(n+p+2n_i)} .$$

Near the plane where $n=p$ write $n=n_ie^u$ and $p=n_ie^{-u}$. If the field there is $E_i$ and is treated as constant, $dx=T\,du/E_i$. Then

$$G_{gen}=\frac1\varphi\int g\,dx=\frac{n_i}{2\tau E_i}\int_{-\infty}^{\infty}\frac{du}{1+\cosh u}=\frac{n_i}{\tau E_i},$$

because $1+\cosh u=2\cosh^2(u/2)$ makes the integral $[\tanh(u/2)]=2$.

**Q.** Put numbers in.

**A.** The model has $N=10^{16}$ and $n_i=10^{13}$ cm⁻³, so $p_0=n_i^2/N=10^{10}$ cm⁻³. With $\mu=200$ cm²/Vs and $\tau=0.1$ μs, $L=8.54$ μm. The silicon is 60 μm deep, so the hyperbolic cotangent is 1. In laboratory units

$$G_{diff}=\frac{1.602\times10^{-19}\times200\times10^{10}}{8.54\times10^{-4}}=3.75\times10^{-4}\ \text{S/cm}^2 .$$

The plane $n=p$ lies at the bending $\psi=T\ln(N/n_i)$, which is 0.252 V here. The field integral $E_i^2=2N(\psi-T)/\varepsilon$ then gives 0.0258 MV/cm, and

$$G_{gen}=\frac{1.602\times10^{-19}\times10^{13}}{10^{-7}\times2.58\times10^{4}}=6.21\times10^{-4}\ \text{S/cm}^2 .$$

The sum is $9.96\times10^{-4}$ S/cm², and equation (3) gives

$$f_{peak}=\frac{9.96\times10^{-4}}{2\pi}\left(\frac{1}{0.3845}+\frac1{10.28}\right)\times10^{6}\approx428\ \text{Hz}.$$

I compared this with a grid solution of Poisson's equation and both linearized continuity equations for the same layer, with no interface states and no lumped circuit. Its peak is 0.1495 μF/cm² at 437 Hz. The height agrees with equation (3) to the digits shown, and the frequency is 2 percent higher than the formula. The constant field in $G_{gen}$ is the main cause: with the actual, varying field $G_{gen}$ is about 4.5 percent larger, and the sum about 3 percent. The circuit also lets the lag $\varphi$ follow the surface voltage exactly; the neglected term, of relative size $C_d/C_s$, enters the effective conductance twice and takes back about 0.7 percent. The grid frequency itself is uncertain by about 1 percent.

At 300 K your expectation holds. With $n_i=10^{10}$ cm⁻³, a hole mobility of 450 cm²/Vs and the same lifetime and bias, the grid solution peaks at 0.22 Hz. The height is still 0.153 μF/cm².

**Q.** I turned my peak into a trap density of $2.3\times10^{12}$ per eV and cm². What exactly did that number assume?

**A.** A continuum of traps in depletion, exchanging electrons with the conduction band. For one level with occupation $f$, capture coefficient $c$ and emission rate $r$,

$$\dot f=cn(1-f)-rf .$$

Equilibrium gives $r=cn(1-f)/f$, so $cn+r=cn/f$. A small surface voltage $v$ changes $n$ by $nv/T$. With $t=1/(cn)$ the response is

$$\delta f=\frac{cn(1-f)\,v/T}{j\omega+cn/f}=\frac vT\,\frac{f(1-f)}{1+j\omega ft}.$$

For a uniform density $D$ per energy, sum over levels using $|dE|=T\,df/[f(1-f)]$. The occupation factors cancel, and with $x=\omega t$ the loss of the silicon side is

$$\frac{G_p}\omega=D\int_0^1\frac{xf\,df}{1+x^2f^2}=D\,\frac{\ln(1+x^2)}{2x}.$$

Its maximum is $0.402\,D$, at $x=1.98$. Dividing your peak by this factor gives

$$\frac{0.1495\times10^{-6}}{0.402\times1.602\times10^{-19}}=2.3\times10^{12}\ \text{eV}^{-1}\text{cm}^{-2}.$$

The model capacitor that produces this peak contains no interface traps. There is a second error: the conversion is meant for $G_p/\omega$, the loss after the oxide has been removed from the data, but you applied it to the raw $G_m/\omega$.

**Q.** Still, a really bad interface would give an even larger peak, would it not?

**A.** Not without limit. Suppose the traps act as any set of passive resistor–capacitor branches in parallel with $C_d$. Each contributes $C_k/(1+j\omega R_kC_k)$, whose real part is positive and whose imaginary part is negative. So $a\ge0$ and $b\ge0$ in equation (1), and

$$\frac{G_m}\omega\le\frac{C_{ox}^2\,b}{C^2+b^2}\le\frac{C_{ox}^2}{2C}.$$

Equation (2) is therefore a ceiling for every such network at given $C_{ox}$ and $C_d$. The supply of holes comes within 4 percent of it in your capacitor. Near the ceiling the height reports the two capacitances and says almost nothing about how many traps there are.

You can see the same thing by adding real traps. In strong inversion, let $10^{12}$ traps per eV and cm² follow the holes without delay, with the static bending held fixed. They add 0.16 μF/cm² to $C_i$. The height in equation (3) then changes by only 0.055 percent, and so does that of the grid solution.

**Q.** Then I remove the oxide from the data first. Does the false peak vanish?

**A.** It moves. Solving the series formula for the silicon gives $C_{Si}^*=C_{ox}C_m^*/(C_{ox}-C_m^*)$. For the supply branch its loss is

$$\frac{G_p}{\omega}=\frac{C_i\,\omega\theta}{1+\omega^2\theta^2}=\frac{G_s/\omega}{1+(G_s/\omega C_i)^2}.$$

At your raw peak the denominator is almost 1, so the corrected loss simply falls as $1/\omega$. Between half and twice that frequency the grid solution has a mean logarithmic slope of −0.9965. The corrected curve has its own maximum, $C_i/2$, at $\omega=G_s/C_i$. That is lower in frequency than the raw peak by the factor

$$1+\frac{C_i}{C}=1+\frac{10.28}{0.3845}=27.7 .$$

In the grid solution it lies at 15.7 Hz, with height 5.14 μF/cm². Read as traps, that would be $8\times10^{13}$ per eV and cm².

A single trap level in depletion obeys the same algebra with its capacitance $C_t$ in place of $C_i$. If $C_t\ll C$, the raw and corrected peaks nearly coincide. A wide separation therefore excludes a modest trap density as the cause of the peak. It does not exclude an enormous one, because a branch with $C_t=C_i$ and the same conductance gives the same curve.

**Q.** So one sweep at one bias cannot always decide. What should I vary?

**A.** Bias first. At 423 K with unchanged lifetime, going from −3 to −5 V from flat band changes the model peak from 0.1495 to 0.1520 μF/cm² and its frequency from 437 to 431 Hz. The larger $C_i$ in equation (3) gives both changes their direction and rough size. At −0.3 V, in depletion, the largest loss between 1 Hz and 100 kHz is $1.3\times10^{-5}$ μF/cm². Most of that is the series resistance of the neutral silicon at the top of the sweep, not hole supply. The trap-free model is practically silent there, so a clear peak at that bias needs another cause. Interface traps are one candidate. The bulk centres behind the short lifetime are another, because the model ignores the charge they store: 0.1 μs needs about $5\times10^{14}$ centres per cm³ at a cross section of $10^{-15}$ cm², and a rough estimate of their loss at this bias is $2\times10^{-4}$ μF/cm² at 100 kHz, more for smaller cross sections. Stay well short of inversion, though. The circuit estimate of the supply peak grows about tenfold for each further 0.1 V, to roughly 0.001 μF/cm² at −0.5 V and 0.01 μF/cm² at −0.6 V.

Samples of different lifetime are a second handle. With $\tau$ ten times longer at the same bias and temperature, the model height stays at 0.1495 μF/cm² and the peak moves to 79.5 Hz. The shift is less than tenfold because $G_{gen}$ falls as $1/\tau$, but $G_{diff}$ only about as $1/\sqrt\tau$.

**Q.** How far can I trust this for an actual device?

**A.** The oxide thickness, doping and temperature are those of a plausible reliability measurement. The intrinsic density and mobilities are rough round values, and the frequency is sensitive to them. A more realistic $n_i$ at 423 K is about $1.5\times10^{13}$ cm⁻³; with the other inputs unchanged it would put the peak near 800 Hz, while the height would change by less than 1 percent. A lifetime of 0.1 μs is short; it suits damaged or contaminated silicon, and cleaner material would put the peak lower. The one-dimensional picture fails at the gate edge. For a gate of 200 μm radius, a surrounding ring one diffusion length wide adds $2L/R=8.5$ percent to the collecting area. If it supplied holes equally well, the frequency would rise by about that much and the height would stay. A neutral surface without generation of its own supplies much less: sideways diffusion then adds only about $L/R$ to $G_{diff}$, which is less than 2 percent of $G_s$. A surface inverted far beyond the gate would collect more, and I have not sized that case.

The other corrections to the height amount to several percent at most. The surface hole density, $4.7\times10^{19}$ cm⁻³, exceeds the rough effective density of states, $4\times10^{19}$ cm⁻³, so Boltzmann statistics are strained. Fermi statistics lower $C_i$ to about 8.8 μF/cm², but the height by only 0.6 percent. Quantum confinement also lowers $C_i$. With all holes in the lowest level of a triangular well at the average field, their mean depth $z$ is 2.65 to 1.95 nm for hole masses of 0.2 to 0.5 electron masses; a self-consistent potential makes it about 12 percent larger. This depth varies as the field to the power $-1/3$, so with the field roughly proportional to $Q$ the voltage $Qz/\varepsilon$ across the layer has the slope $2z/3\varepsilon$. This gives $C_i\approx3\varepsilon/2z$, about 6 to 8 μF/cm², but it is an upper estimate. It treats the field in the layer as constant and ignores that the Fermi level must also move relative to the hole level as the layer fills. With both effects included, one occupied level gives $C_i$ of roughly 4 to 5 μF/cm², and the height falls by roughly 4 to 6 percent. At 423 K several levels are occupied, so this is only a guide to the size. The height changes printed in the program's quantum lines compare mean depths only, so they should not be used. About 0.14 percent of the phosphorus in the neutral bulk is not ionized. The oxide field is 2.2 MV/cm, well below a rough breakdown field of 10 MV/cm, and the estimated leakage through a defect-free oxide is negligible beside the supply current. A stressed oxide that conducts through defects would need its own estimate.

**Q.** Then my peak does not convict the interface.

**A.** Nor does it acquit it. In strong inversion a peak near $C_{ox}^2/[2(C_{ox}+C_d)]$ is what hole supply gives by itself, and $10^{12}$ fast traps per eV and cm² would hardly alter it. Measure the interface in depletion, well short of inversion, where the supply contribution in this model has died away, and remember that in silicon of such short lifetime bulk centres can give loss there too. Your inversion peak remains useful: with $C_{ox}$, $C_d$ and $C_i$ known, its frequency gives $G_s$. The full set of values is in the numerical output below.

## Calculated quantities

```
temperature 423 K, kT 0.03645 eV
oxide thickness 10.0 nm, donors 1.0e+16 cm^-3
intrinsic density 1.0e+13 cm^-3, lifetime 0.10 us
mobility: electrons 600, holes 200 cm2/Vs
silicon depth 60 um, gate from flat band -3.0 V
band bending 0.8118 eV, bulk potential 0.2518 V
depletion width 281.3 nm
width from bending 2*bulk potential 255.2 nm
length screened by hole rearrangement 16.8 nm
total, inversion charge 0.7556, 0.7105 uC/cm2
Cox 0.3453 uF/cm2
Cd 0.0392, with frozen holes 0.0368 uF/cm2
Ci 10.278 uF/cm2
low-frequency capacitance, grid 0.3341 uF/cm2
high-frequency capacitance, grid 0.03520 uF/cm2
same with frozen holes, grid 0.03327 uF/cm2
peak, limit of large Ci 0.1551 uF/cm2
peak, finite Ci formula 0.1495 uF/cm2
peak, grid solution 0.1495 uF/cm2
diffusion length 8.54 um
field where n = p 0.0258 MV/cm
supply: diffusion 3.753e-04 S/cm2
supply: generation 6.208e-04 S/cm2
supply: sum 9.961e-04, from grid peak 1.017e-03 S/cm2
peak frequency: formula 427.8, grid 436.8 Hz
trap continuum: maximum 0.4024 at omega*tau 1.980
false trap density, raw peak 2.32e+12 /eV/cm2
oxide removed: Gp at raw peak 1.016e-03 S/cm2
oxide removed: log slope of Gp/omega -0.9965
oxide removed: peak 5.142 uF/cm2 at 15.74 Hz
oxide removed: false traps 7.98e+13 /eV/cm2
lifetime x10: 0.1495 uF/cm2 at 79.5 Hz
gate -5.0 V: 0.1520 uF/cm2 at 430.7 Hz
real traps 1e+12 /eV/cm2: 0.1495 uF/cm2
real traps: height change 0.055 %
300 K inputs: ni 1e+10 cm^-3, hole mob. 450 cm2/Vs
300 K: 0.1533 uF/cm2 at 0.2174 Hz
depletion, gate -0.3 V: max 1.27e-05 uF/cm2
random branches: largest height / ceiling 0.95359
surface hole density 4.70e+19, Nv 4e+19 cm^-3
degeneracy: Ci 8.799 uF/cm2
degeneracy: height change -0.60 %
classical hole depth 2.38 nm
quantum, mass 0.2: depth 2.65 nm, height -1.0 %
quantum, mass 0.5: depth 1.95 nm, height 1.5 %
neutral phosphorus fraction 0.137 %
oxide voltage 2.188 V, field 2.19 MV/cm
oxide leakage 2.8e-22 A/cm2
leakage / (Gs kT/e) 7.6e-18
edge supply, gate radius 200 um: 8.5 % of Gs
```
